# Depolarized Rayleigh Scattering and Polarizability Anisotropy of Randomly Oriented Molecules: test program

```python
# Result under test: for randomly oriented molecules and light polarized along Z,
#   rho = I_perp/I_par = 3 g2 / (45 a^2 + 4 g2),
# a = mean polarizability, g2 = squared anisotropy, both from the three
# principal polarizabilities. rho = 1/3 for one polarizable axis, and this is
# the maximum if no principal value is negative.
# Example: ethylene, time-dependent Hartree-Fock, aug-cc-pVDZ.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.spatial.transform import Rotation
from pyscf import gto, scf, ao2mo, mp


def invariants(principal):
    p = np.asarray(principal, float)
    x, y, z = p[..., 0], p[..., 1], p[..., 2]
    return (x + y + z) / 3, ((x - y)**2 + (y - z)**2 + (z - x)**2) / 2


def ratio(principal, structure=1.0, unshifted=1.0):
    # structure scales isotropic, unshifted scales anisotropic intensity
    a, g2 = invariants(principal)
    g2 = unshifted * g2
    return 3 * g2 / (45 * structure * a**2 + 4 * g2)


# ---------- orientation averages by quadrature over Euler angles ----------
nodes, node_weights = np.polynomial.legendre.leggauss(4)
turns = 2 * np.pi * np.arange(6) / 6
angles, weights = [], []
for first in turns:
    for cosine, wt in zip(nodes, node_weights):
        for last in turns:
            angles.append([first, np.arccos(cosine), last])
            weights.append(wt / 2 / 36)
rot = Rotation.from_euler('ZYZ', angles).as_matrix()  # [sample, lab, body]
weights = np.array(weights)


def sampled_ratio(principal):
    p = np.atleast_2d(principal)
    par = weights @ ((rot[:, 2]**2) @ p.T)**2
    perp = weights @ ((rot[:, 0] * rot[:, 2]) @ p.T)**2
    return perp / par


n4 = weights @ rot[:, 2, 0]**4
n22 = weights @ (rot[:, 2, 0]**2 * rot[:, 2, 1]**2)
assert abs(n4 - 1 / 5) < 1e-12 and abs(n22 - 1 / 15) < 1e-12

rng = np.random.default_rng(4)
positive = rng.random((20000, 3))**4
signed = rng.normal(size=(20000, 3))
rho_positive, rho_signed = sampled_ratio(positive), sampled_ratio(signed)
assert np.allclose(rho_positive, ratio(positive), atol=1e-11)
assert np.allclose(rho_signed, ratio(signed), atol=1e-11)
assert rho_positive.max() <= 1 / 3 + 1e-11
assert 1 / 3 < rho_signed.max() <= 3 / 4 + 1e-11
rod = sampled_ratio([1, 0, 0])[0]
disc = sampled_ratio([1, 1, 0])[0]
traceless = sampled_ratio([2, -1, -1])[0]
assert np.allclose([rod, disc, traceless], [1 / 3, 1 / 8, 3 / 4], atol=1e-11)
pair_sum = signed[:, 0] * signed[:, 1] + signed[:, 1] * signed[:, 2] \
    + signed[:, 2] * signed[:, 0]
square_sum = (signed**2).sum(axis=1)
gap_to_third = 5 * pair_sum / (3 * (3 * square_sum + 2 * pair_sum))
assert np.allclose(1 / 3 - rho_signed, gap_to_third, atol=1e-11)

# ---------- geometry, unpolarized light, total scattering ----------
trial = np.array([5.0, 3.0, 2.0])
a_trial, g2_trial = invariants(trial)
tensor = np.einsum('mij,j,mkj->mik', rot, trial, rot)
mean_sq = np.einsum('m,mik->ik', weights, tensor**2)
assert abs(mean_sq[2, 2] - a_trial**2 - 4 * g2_trial / 45) < 1e-11
assert abs(mean_sq[0, 2] - g2_trial / 15) < 1e-11
for azimuth in (0.3, 1.1, 2.5):
    analyser = np.array([-np.sin(azimuth), np.cos(azimuth), 0])
    perp = weights @ (tensor[:, :, 2] @ analyser)**2
    assert abs(perp / mean_sq[2, 2] - ratio(trial)) < 1e-11
in_plane_ratio = mean_sq[0, 1] / mean_sq[2, 1]
assert abs(in_plane_ratio - 1) < 1e-11
natural = (mean_sq[0, 2] + mean_sq[0, 1]) / (mean_sq[2, 2] + mean_sq[2, 1])
assert abs(natural - 2 * ratio(trial) / (1 + ratio(trial))) < 1e-11
dipole = tensor[:, :, 2]
sight = rot[:, :, 2]
along_sight = np.einsum('si,mi->sm', sight, dipole)
radiated = 4 * np.pi * weights @ ((dipole**2).sum(axis=1) - along_sight**2) @ weights
assert abs(radiated / (8 * np.pi / 3 * (a_trial**2 + 2 * g2_trial / 9)) - 1) < 1e-11
r_trial = sampled_ratio(trial)[0]
assert abs(45 * a_trial**2 * r_trial / (3 - 4 * r_trial) - g2_trial) < 1e-10
assert abs((3 + 6 * r_trial) / (3 - 4 * r_trial)
           - mean_sq[:, 2].sum() / a_trial**2) < 1e-11

# ---------- two molecules with a fixed phase: role of structure factor ----------
phase = np.exp(0.7j)
structure_pair = abs(1 + phase)**2 / 2
pair_intensity = []
for lab in (2, 0):
    amp = tensor[:, lab, 2]
    both = abs(amp[:, None] + phase * amp[None, :])**2
    pair_intensity.append(weights @ both @ weights)
assert abs(pair_intensity[1] / pair_intensity[0]
           - ratio(trial, structure=structure_pair)) < 1e-11

# ---------- classical linear top: unshifted part of the anisotropic light ----------
times = 2 * np.pi * np.arange(8) / 8
axis = (np.cos(times)[None, :, None] * rot[:, None, :, 0]
        + np.sin(times)[None, :, None] * rot[:, None, :, 1])
mean_perp = 3 * (axis[:, :, 0] * axis[:, :, 2]).mean(axis=1)
mean_par = 2 + 3 * (axis[:, :, 2]**2).mean(axis=1)
unshifted_fraction = (weights @ mean_perp**2) / (9 / 15)
filtered_top = (weights @ mean_perp**2) / (weights @ mean_par**2)
assert abs(unshifted_fraction - 0.25) < 1e-11
assert abs(filtered_top - ratio([5, 2, 2], unshifted=0.25)) < 1e-11

# ---------- ethylene: response from Hartree-Fock ----------
bohr_A = const.physical_constants['Bohr radius'][0] * 1e10
hartree_J = const.physical_constants['Hartree energy'][0]
hartree_eV = hartree_J / const.e
to_A3 = bohr_A**3
wavelength_nm = 532.0
photon = const.h * const.c / (wavelength_nm * 1e-9) / hartree_J
cc_A, ch_A, hcc_deg, stretch_A = 1.34, 1.09, 121.0, 0.05


def solve_molecule(cc):
    tilt = np.radians(180 - hcc_deg)
    atoms = []
    for sx in (1, -1):
        atoms.append(('C', (sx * cc / 2, 0, 0)))
        for sy in (1, -1):
            atoms.append(('H', (sx * (cc / 2 + ch_A * np.cos(tilt)),
                                sy * ch_A * np.sin(tilt), 0)))
    mol = gto.M(atom=atoms, basis='aug-cc-pvdz', verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-7, 80
    mf.kernel()
    assert mf.converged
    return mol, mf


def response_matrices(mol, mf):
    nocc = mol.nelectron // 2
    occ, vir = mf.mo_coeff[:, :nocc], mf.mo_coeff[:, nocc:]
    nvir = vir.shape[1]
    ovov = ao2mo.general(mf._eri, (occ, vir, occ, vir), compact=False)
    ovov = ovov.reshape(nocc, nvir, nocc, nvir)
    oovv = ao2mo.general(mf._eri, (occ, occ, vir, vir), compact=False)
    direct = oovv.reshape(nocc, nocc, nvir, nvir).transpose(0, 2, 1, 3)
    crossed = ovov.transpose(0, 3, 2, 1)
    size = nocc * nvir
    gaps = np.diag((mf.mo_energy[None, nocc:] - mf.mo_energy[:nocc, None]).ravel())
    plus = gaps + (4 * ovov - direct - crossed).reshape(size, size)
    minus = gaps + (crossed - direct).reshape(size, size)
    moment = np.einsum('xpq,pi,qa->xia', mol.intor('int1e_r'), occ, vir,
                       optimize=True).reshape(3, size)
    metric = np.linalg.inv(minus)
    return plus, (metric + metric.T) / 2, moment


def polarizability(matrices, omega):
    plus, metric, moment = matrices
    return 4 * moment @ np.linalg.solve(plus - omega**2 * metric, moment.T)


mol, mf = solve_molecule(cc_A)
matrices = response_matrices(mol, mf)
full_static = polarizability(matrices, 0.0)
full_light = polarizability(matrices, photon)
assert np.abs(full_light - np.diag(np.diag(full_light))).max() < 1e-5
static, light = np.diag(full_static), np.diag(full_light)

# sum over excited states, positivity, and its loss above the first absorption
squares, vectors = eigh(matrices[0], matrices[1])
assert squares.min() > 0
levels = np.sqrt(squares)
strengths = 4 * (matrices[2] @ vectors)**2
sum_states = (strengths / (squares - photon**2)).sum(axis=1)
assert np.allclose(sum_states, light, rtol=1e-6)
bright = np.where(strengths.sum(axis=0) > 1e-3)[0][0]
assert photon < levels[bright] and light.min() > 0
detunings = np.logspace(-7, -2, 500)
above = np.array([(strengths / (squares - (levels[bright] + d)**2)).sum(axis=1)
                  for d in detunings])
rho_above = sampled_ratio(above)
best = np.argmax(rho_above)
assert rho_above[best] > 0.4 and above[best].min() < 0

# finite-field energies: check of static response, and MP2 correlation
field = 0.004
h_zero, position = mf.get_hcore(), mol.intor('int1e_r')
mp2_zero = mf.e_tot + mp.MP2(mf).kernel()[0]
hf_field, mp2_field = [], []
for direction in range(3):
    h_field = h_zero + field * position[direction]
    mff = scf.RHF(mol)
    mff._eri = mf._eri
    mff.get_hcore = lambda *args, h=h_field: h
    mff.conv_tol, mff.conv_tol_grad, mff.max_cycle = 1e-11, 1e-7, 80
    mff.kernel(dm0=mf.make_rdm1())
    assert mff.converged
    hf_field.append(-2 * (mff.e_tot - mf.e_tot) / field**2)
    mp2_total = mff.e_tot + mp.MP2(mff).kernel()[0]
    mp2_field.append(-2 * (mp2_total - mp2_zero) / field**2)
# tolerance covers the fourth-order term of the energy in the field
assert np.allclose(hf_field, static, rtol=5e-3)

mol_long, mf_long = solve_molecule(cc_A + stretch_A)
stretched = np.diag(polarizability(response_matrices(mol_long, mf_long), photon))

# ---------- derived numbers for the gas ----------
light_A3 = light * to_A3
a_A3, g2_A6 = invariants(light_A3)
rho = sampled_ratio(light)[0]
assert abs(rho - ratio(light)) < 1e-11
wave_cm = 2 * np.pi / (wavelength_nm * 1e-7)
sigma = 8 * np.pi / 3 * wave_cm**4 * (a_A3**2 + 2 * g2_A6 / 9) * 1e-48
king = (3 + 6 * rho) / (3 - 4 * rho)
coords = mol.atom_coords() * bohr_A / 10
length_nm = max(np.linalg.norm(p - q) for p in coords for q in coords)
size_effect = (2 * np.pi * length_nm / wavelength_nm)**2

temperature, pressure, virial_cm3 = 300.0, 1e5, -140.0
virial = virial_cm3 * 1e-6
density = pressure / (const.R * temperature)


def gas_pressure(n):
    return n * const.R * temperature * (1 + virial * n)


step = 1e-3 * density
slope = (gas_pressure(density + step) - gas_pressure(density - step)) / (2 * step)
s_gas = const.R * temperature / slope
assert abs(s_gas - 1 / (1 + 2 * virial * density)) < 1e-9
s_film = 0.05

# ---------- local field and permittivity of a dense packing ----------
grid = np.arange(-10, 11)
gx, gy, gz = np.meshgrid(grid, grid, grid)
r2 = gx**2 + gy**2 + gz**2
inside = (r2 > 0) & (r2 <= 100)
near_field = ((3 * gz**2 - r2)[inside] / r2[inside]**2.5).sum()
assert abs(near_field) < 1e-9
cavity = quad(lambda t: 2 * np.pi * np.sin(t) * np.cos(t)**2, 0, np.pi)[0]
units_nm3 = 12.0


def permittivity(alpha_A3):
    x = 4 * np.pi * units_nm3 * alpha_A3 * 1e-3 / 3
    return (1 + 2 * x) / (1 - x)


for value in list(light_A3) + [a_A3]:
    polarization = 0.0
    for _ in range(200):
        polarization = units_nm3 * value * 1e-3 * (1 + cavity * polarization)
    assert abs(1 + 4 * np.pi * polarization - permittivity(value)) < 1e-9

# ---------- output ----------
print(f"orientation averages <n_i^4>, <n_i^2 n_j^2>: {n4:.6f}, {n22:.6f}")
print(f"rho, one polarizable axis: {rod:.6f}")
print(f"rho, disc with two equal axes: {disc:.6f}")
print(f"rho, traceless tensor: {traceless:.6f}")
print(f"largest rho in 20000 nonnegative tensors: {rho_positive.max():.6f}")
print(f"largest rho in 20000 tensors of any sign: {rho_signed.max():.6f}")
print(f"ratio, polarization in scattering plane, 90 deg: {in_plane_ratio:.4f}")
print(f"one-axis ratio for unpolarized light: {2 * rod / (1 + rod):.4f}")
print(f"C=C, C-H lengths: {cc_A:.2f}, {ch_A:.2f} Angstrom; HCC {hcc_deg:.0f} deg")
print(f"wavelength: {wavelength_nm:.0f} nm; photon: {photon * hartree_eV:.3f} eV")
print(f"first dipole-allowed level (TDHF): {levels[bright] * hartree_eV:.3f} eV")
for name, val in zip(('along C=C', 'in plane, across', 'normal to plane'), light_A3):
    print(f"polarizability {name}, 532 nm: {val:.4f} Angstrom^3")
print(f"mean polarizability a: {a_A3:.4f} Angstrom^3")
print(f"anisotropy gamma: {np.sqrt(g2_A6):.4f} Angstrom^3")
print(f"mean parallel term a^2+4g2/45: {a_A3**2 + 4 * g2_A6 / 45:.4f} Angstrom^6")
print(f"mean perpendicular term g2/15: {g2_A6 / 15:.4f} Angstrom^6")
print(f"depolarization ratio rho, 532 nm: {rho:.5f}")
print(f"ratio for unpolarized light: {2 * rho / (1 + rho):.5f}")
print(f"total cross section: {sigma:.3e} cm^2")
print(f"anisotropy enhancement of cross section: {king:.5f}")
print(f"rho, static Hartree-Fock: {ratio(static):.5f}")
print(f"rho, static MP2: {ratio(mp2_field):.5f}")
a_hf, g_hf = invariants(static * to_A3)
a_mp, g_mp = invariants(np.array(mp2_field) * to_A3)
print(f"static a, gamma, HF: {a_hf:.4f}, {np.sqrt(g_hf):.4f} Angstrom^3")
print(f"static a, gamma, MP2: {a_mp:.4f}, {np.sqrt(g_mp):.4f} Angstrom^3")
print(f"largest finite-field deviation, HF: "
      f"{100 * np.max(np.abs(np.array(hf_field) / static - 1)):.3f} %")
print(f"rho, C=C longer by {stretch_A:.2f} Angstrom: {ratio(stretched):.5f}")
print(f"molecular length L: {length_nm:.3f} nm; (kL)^2: {size_effect:.2e}")
print(f"gas: {temperature:.0f} K, {pressure / 1e5:.0f} bar, "
      f"virial {virial_cm3:.0f} cm^3/mol (rough)")
print(f"gas structure factor: {s_gas:.4f}; rho: {ratio(light, s_gas):.5f}")
print(f"film structure factor (round): {s_film:.2f}; "
      f"rho: {ratio(light, s_film):.4f}")
print(f"unshifted anisotropic fraction, linear top: {unshifted_fraction:.4f}")
print(f"rho with narrow filter, linear-top estimate: "
      f"{ratio(light, unshifted=unshifted_fraction):.5f}")
print(f"largest rho just above first allowed level: {rho_above[best]:.4f}")
print(f"  at detuning {detunings[best] * hartree_eV * 1000:.3f} meV (no linewidth)")
print("  principal values there: "
      + ", ".join(f"{v:.2f}" for v in above[best] * to_A3) + " Angstrom^3")
print(f"packing density (round): {units_nm3:.0f} per nm^3")
print(f"permittivity at 532 nm, from mean a: {permittivity(a_A3):.3f}")
print("permittivity, aligned, along C=C, across, normal: "
      + ", ".join(f"{permittivity(v):.3f}" for v in light_A3))
print("no test failed")
```

It prints:

```
orientation averages <n_i^4>, <n_i^2 n_j^2>: 0.200000, 0.066667
rho, one polarizable axis: 0.333333
rho, disc with two equal axes: 0.125000
rho, traceless tensor: 0.750000
largest rho in 20000 nonnegative tensors: 0.333333
largest rho in 20000 tensors of any sign: 0.750000
ratio, polarization in scattering plane, 90 deg: 1.0000
one-axis ratio for unpolarized light: 0.5000
C=C, C-H lengths: 1.34, 1.09 Angstrom; HCC 121 deg
wavelength: 532 nm; photon: 2.331 eV
first dipole-allowed level (TDHF): 7.095 eV
polarizability along C=C, 532 nm: 5.8500 Angstrom^3
polarizability in plane, across, 532 nm: 3.6849 Angstrom^3
polarizability normal to plane, 532 nm: 3.5080 Angstrom^3
mean polarizability a: 4.3476 Angstrom^3
anisotropy gamma: 2.2587 Angstrom^3
mean parallel term a^2+4g2/45: 19.3551 Angstrom^6
mean perpendicular term g2/15: 0.3401 Angstrom^6
depolarization ratio rho, 532 nm: 0.01757
ratio for unpolarized light: 0.03454
total cross section: 3.266e-26 cm^2
anisotropy enhancement of cross section: 1.05998
rho, static Hartree-Fock: 0.01558
rho, static MP2: 0.01100
static a, gamma, HF: 4.1580, 2.0313 Angstrom^3
static a, gamma, MP2: 4.0572, 1.6602 Angstrom^3
largest finite-field deviation, HF: 0.044 %
rho, C=C longer by 0.05 Angstrom: 0.02057
molecular length L: 0.309 nm; (kL)^2: 1.33e-05
gas: 300 K, 1 bar, virial -140 cm^3/mol (rough)
gas structure factor: 1.0114; rho: 0.01738
film structure factor (round): 0.05; rho: 0.2432
unshifted anisotropic fraction, linear top: 0.2500
rho with narrow filter, linear-top estimate: 0.00447
largest rho just above first allowed level: 0.7500
  at detuning 34.115 meV (no linewidth)
  principal values there: 49.30, 4.64, -54.51 Angstrom^3
packing density (round): 12 per nm^3
permittivity at 532 nm, from mean a: 1.839
permittivity, aligned, along C=C, across, normal: 2.250, 1.682, 1.642
no test failed
```
